Dear colleague,

Two height patterns in the same collector surface can cancel the specular reflection of both drive lasers. At normal incidence the first pattern is a quarter of the main wavelength high and the second a quarter of the prepulse wavelength. Each pattern must cover half the area, and the two must be statistically independent. The derivation follows, with the correction for oblique incidence, the directions of the diverted light and the effect of fabrication errors.

1. PREMISES AND CONVENTIONS

Take a patch of collector small enough to count as a plane, z = 0, with z pointing out of the mirror. A plane wave of vacuum wavelength λ arrives at angle θ from the normal, with 0 ≤ θ < π/2. The time factor is exp(−iωt), the gas above the mirror has refractive index 1, and k = 2π/λ. The surface height is

h(x,y) = h₁ s₁(x,y) + h₂ s₂(x,y),   (1)

where s₁ and s₂ each take the values 0 and 1. The surface therefore has four levels: 0, h₂, h₁ and h₁ + h₂.

I use three premises.

(a) At a given wavelength all four levels have the same amplitude reflectance r₀.

(b) Each surface element returns the wave with the phase that an extended flat mirror at its height would give. Shadowing and edge fields are thereby left out of the model.

(c) The illumination is coherent over the whole pattern, and averages are taken over one full cell of a periodic pattern.

The zero order is the part of the reflected field that leaves in the specular direction. Its power R is stated relative to that of a flat mirror with the same r₀, so R = 1 for h₁ = h₂ = 0.

2. THE PHASE OF A RAISED LEVEL

Let the plane of incidence contain the x axis. The incident and specular wavevectors are

k_in = k (sin θ, 0, −cos θ),
k_out = k (sin θ, 0, +cos θ).

Moving a reflecting element from the origin to (0, 0, h) changes the phase of the incident wave at the element by k_in·(0, 0, h). It changes the phase accumulated from the element to a distant observer by −k_out·(0, 0, h). The sum is

(k_in − k_out)·(0, 0, h) = −2kh cos θ.   (2)

The minus sign says that a raised element shortens the path, and the path difference is 2h cos θ. For each pattern define half of the corresponding phase,

αⱼ = k hⱼ cos θ = 2π hⱼ cos θ / λ,   j = 1, 2.   (3)

By premise (b), the reflected field on the reference plane is the field of the flat mirror multiplied by

t(x,y) = exp[−2i(α₁ s₁ + α₂ s₂)].   (4)

3. THE ZERO ORDER IS AN AREA AVERAGE

The flat mirror returns a field proportional to exp(ikx sin θ) on the reference plane. Expand t in a Fourier series over its cell. A term of t with a nonzero lateral wavevector adds that wavevector to the reflected wave and so sends it in another direction. The constant term leaves the direction unchanged, and it is the mean of t over the cell. Hence

A = ⟨t⟩,   R = |A|²,   (5)

where ⟨ ⟩ is the area average. No further factor enters R, because the zero order and the flat-mirror reflection have the same direction and the same illuminated area.

4. THE AVERAGE FOR TWO PATTERNS

It helps to replace the levels 0 and 1 by signs,

σⱼ = 2sⱼ − 1,   so that σⱼ = ±1 and 2sⱼ = 1 + σⱼ.

Equation (4) becomes

t = exp[−i(α₁ + α₂)] exp(−iα₁σ₁) exp(−iα₂σ₂).   (6)

The first factor is a constant phase and drops out of R. Since the cosine is even, the sine is odd and σⱼ is ±1,

exp(−iαⱼσⱼ) = cos αⱼ − iσⱼ sin αⱼ.   (7)

Multiply the two factors and average:

⟨exp(−iα₁σ₁) exp(−iα₂σ₂)⟩
= cos α₁ cos α₂ − i⟨σ₁⟩ sin α₁ cos α₂ − i⟨σ₂⟩ cos α₁ sin α₂ − ⟨σ₁σ₂⟩ sin α₁ sin α₂.   (8)

Half duty means that each pattern is high on half the area, so ⟨σ₁⟩ = ⟨σ₂⟩ = 0. Write C = ⟨σ₁σ₂⟩ for the correlation of the two patterns. Then

R = (cos α₁ cos α₂ − C sin α₁ sin α₂)².   (9)

Statistical independence means that the area fraction of each pair of levels is the product of the separate fractions. With half duty, each of the four surface levels then covers a quarter of the area. It follows that C = ⟨σ₁⟩⟨σ₂⟩ = 0, and (9) reduces to

R = cos²(2πh₁ cos θ/λ) cos²(2πh₂ cos θ/λ).   (10)

At normal incidence cos θ = 1, and this is R = cos²(2πh₁/λ) cos²(2πh₂/λ).

5. CANCELLING BOTH LASERS

Call the main wavelength λ₁ and the prepulse wavelength λ₂, with λ₂ < λ₁. A product vanishes when one of its factors does. Let pattern 1 cancel the main pulse and pattern 2 the prepulse. The first zero of the cosine is at π/2, so the smallest positive heights are

h₁ = λ₁/(4 cos θ),   h₂ = λ₂/(4 cos θ).   (11)

At λ₁ the first factor of (10) is zero, whatever the value of the second. At λ₂ the second factor is zero, whatever the value of the first. This is why the two heights can be chosen separately: neither pattern can restore a reflection that the other has cancelled.

The cancellation can also be read from the four levels. At λ₁, adding h₁ reverses the sign of the reflected field. The levels 0 and h₁ cancel as a pair, and so do h₂ and h₁ + h₂. At λ₂ the pairs are 0 with h₂, and h₁ with h₁ + h₂. Both pairings work because all four areas are equal.

6. WHAT INDEPENDENCE CONTRIBUTES

Keep half duty and the heights (11), but allow a correlation C. At λ₁ we have α₁ = π/2 and α₂ = πλ₂/(2λ₁). At λ₂ we have α₁ = πλ₁/(2λ₂) and α₂ = π/2. Equation (9) gives

R(λ₁) = C² sin²[πλ₂/(2λ₁)],   (12)
R(λ₂) = C² sin²[πλ₁/(2λ₂)].   (13)

Because 0 < λ₂ < λ₁, the angle in (12) lies between 0 and π/2 and its sine is positive. The main pulse is therefore cancelled if and only if C = 0. For two half-duty binary patterns, C = 0 in turn implies independence: the area fraction on which both are high is (1 + C)/4, and the half duties then fix the other three fractions at a quarter each.

Two layouts show how C depends on registration.

Parallel lines of equal period P. Shift pattern 2 sideways by d, with 0 ≤ d ≤ P/2. The signs disagree on two strips of width d in each period, so

C = 1 − 4d/P.   (14)

A quarter-period shift gives C = 0, but a registration error δ about that position gives C = −4δ/P.

Crossed lines. Let s₁ depend on x alone and s₂ on y alone. The average over a rectangular cell separates into an average over x and one over y, so C = ⟨σ₁⟩⟨σ₂⟩ = 0 for every relative shift. I recommend this layout because its independence needs no registration between the two patterns.

7. WHERE THE LIGHT GOES

For crossed lines with periods P₁ along x and P₂ along y, t is a product of a function of x and a function of y. Its Fourier coefficients are products too. Let m number the orders along x and n those along y. Order (m,n) changes the direction cosines of the specular beam by mλ/P₁ along x and nλ/P₂ along y.

Take σ₁ = +1 for 0 < x < P₁/2 and −1 on the rest of the period. By (7), the coefficient of exp(−iα₁σ₁) for m = 0 is cos α₁. For m ≠ 0 the constant cos α₁ contributes nothing, and the coefficient is −i sin α₁ Sₘ with

Sₘ = (1/P₁) ∫ σ₁ exp(−2πimx/P₁) dx = [1 − (−1)ᵐ]/(iπm),   (15)

where the integral runs over one period. This vanishes for even m and equals 2/(iπm) for odd m. The squared coefficients are thus

cos² α₁ for m = 0,
4 sin² α₁/(π²m²) for odd m,
0 for the other even m.   (16)

The sum of 1/m² over positive odd m is π²/8. Counting both signs of m, the odd orders contribute sin² α₁, and the total in (16) is 1. The squared coefficient that is missing from m = 0 is found in the odd orders.

At λ₁, sin² α₁ = 1 and every surviving order has odd m. Its direction cosine along x is displaced by at least λ₁/P₁. At λ₂ the same argument applied to y says that every surviving order has odd n and is displaced by at least λ₂/P₂. An aperture that accepts direction-cosine changes smaller than both λ₁/P₁ and λ₂/P₂ then receives neither laser from this patch. The choice

P₂ = P₁ λ₂/λ₁   (17)

makes the two smallest displacements equal.

8. ERRORS OF HEIGHT AND DUTY

Let pattern j cover an area fraction Dⱼ and put μⱼ = ⟨σⱼ⟩ = 2Dⱼ − 1. For independent patterns the average again factorises, and (7) gives

R = F₁F₂,   Fⱼ = |cos αⱼ − iμⱼ sin αⱼ|² = cos² αⱼ + μⱼ² sin² αⱼ.   (18)

Suppose the height of pattern j is (1 + εⱼ) times its value in (11). At the wavelength which that pattern is meant to cancel, αⱼ = (π/2)(1 + εⱼ). Since cos(π/2 + u) = −sin u and sin(π/2 + u) = cos u,

Fⱼ = sin²(πεⱼ/2) + μⱼ² cos²(πεⱼ/2).   (19)

The height error and the duty error add as separate non-negative terms. One cannot compensate the other for |εⱼ| < 1. The remaining factor in (18) is at most 1, because μⱼ² ≤ 1, so (19) is an upper bound on the zero-order power at that wavelength.

An angle error has the same form. If the normal-incidence heights λ₁/4 and λ₂/4 are used on a patch at angle θ, both αⱼ are multiplied by cos θ. That is equivalent to ε₁ = ε₂ = cos θ − 1 in (19).

9. NUMERICAL ILLUSTRATION

Take a CO₂ main pulse at λ₁ = 10.6 µm and an Nd:YAG prepulse at λ₂ = 1.064 µm. The model patch has an assumed angle of incidence of 20°. Equation (11) gives

h₁ = 2.820 µm,
h₂ = 0.2831 µm.

The four levels are 0, 0.2831, 2.820 and 3.103 µm, each on a quarter of the area. In the model, R = 0 at both wavelengths.

First, compare this with pattern 1 alone, which is the case h₂ = 0 in (10). It cancels the main pulse, but leaves a prepulse zero order of

R(λ₂) = cos²[πλ₁/(2λ₂)] = 0.9965.

More than nine tenths of the prepulse would remain in the specular beam. The reason is the wavelength ratio λ₁/λ₂ = 9.962: the step that advances the main pulse by half a wave advances the prepulse by 4.981 waves, close to a whole number. The second pattern supplies the missing half wave.

Second, suppose both patterns had identical outlines, so that C = 1. The surface would then be a single binary grating of height h₁ + h₂. Equations (12) and (13) give

R(λ₁) = 0.0247,
R(λ₂) = 0.00348.

These are the residues that independence removes.

Third, put errors into the independent design. Assume that both heights are too large by a fraction 0.01 and that both duties are 0.51 instead of one half. Equation (18), with both factors evaluated at each wavelength, gives

R(λ₁) = 6.30 × 10⁻⁴,
R(λ₂) = 6.41 × 10⁻⁴.

The bound (19) is 6.47 × 10⁻⁴ for either laser. Its height term is 2.47 × 10⁻⁴ and its duty term is 4.00 × 10⁻⁴, so in this example the duty error contributes more.

Fourth, use the normal-incidence heights on the same tilted patch, with half duty and no other error. The result is

R(λ₁) = 0.00875,
R(λ₂) = 0.00259.

Both exceed the corresponding values for the assumed fabrication errors. For this patch the factor 1/cos θ in (11) therefore matters more than those errors do.

Finally, choose crossed lines with an assumed period P₁ = 1000 µm. Equation (17) gives P₂ = 100.4 µm. The smallest change of direction cosine is then 0.0106 for both lasers. An assumed aperture that accepts changes up to 0.005 lies inside this limit, so with the heights (11) and half duty it receives neither the main pulse nor the prepulse from the model patch.